\section*{Energy of a symmetry-projected determinant: half-filled Hubbard rings}

\subsection*{Problem}

A ring of $L$ sites holds $L$ electrons and has the Hamiltonian
\begin{equation}
H=-t\sum_{l,\sigma}\bigl(c^\dagger_{l\sigma}c_{l+1,\sigma}+c^\dagger_{l+1,\sigma}c_{l\sigma}\bigr)+U\sum_l n_{l\uparrow}n_{l\downarrow},
\end{equation}
with periodic boundary conditions. The assumed model parameters are $t=1$ eV and $U=4$ eV. The rings have $L=6$, $10$ and $14$, and every length considered below has $L/2$ odd. The lattice constant is 1, spins are in units of $\hbar$, and $\sigma=\pm1$ stands for $\uparrow,\downarrow$.

The Bloch orbitals $c^\dagger_{k\sigma}=L^{-1/2}\sum_l e^{ikl}c^\dagger_{l\sigma}$, with $k$ a multiple of $2\pi/L$, have the energies $\varepsilon_k=-2t\cos k$. Sums and products over $k$ run over the $L/2$ values with $|k|<\pi/2$, for which $\varepsilon_k<0$. The broken-symmetry state is the normalised antiferromagnetic determinant
\begin{equation}
|\Phi\rangle=\prod_k a^\dagger_{k\uparrow}a^\dagger_{k\downarrow}|0\rangle,\qquad
a^\dagger_{k\sigma}=u_k c^\dagger_{k\sigma}+\sigma v_k c^\dagger_{k+\pi,\sigma}.
\end{equation}
Its positive coefficients obey $u_k^2+v_k^2=1$ and depend on one energy $\Delta>0$ through
\begin{equation}
x_k=u_k^2-v_k^2=\frac{|\varepsilon_k|}{\xi_k},\qquad
y_k=2u_kv_k=\frac{\Delta}{\xi_k},\qquad
\xi_k=\sqrt{\varepsilon_k^2+\Delta^2}.
\end{equation}
The value of $\Delta$ minimises $E_\Phi=\langle\Phi|H|\Phi\rangle$ and is then held fixed during projection.

\begin{enumerate}
\item[(a)] Derive the weight and the energy of each symmetry component of $\Phi$, and relate them to $E_\Phi$.
\item[(b)] Find $\Delta$ and $E_\Phi$, and reduce the projection onto total spin $S$ and total crystal momentum $K$ to one-dimensional integrals.
\item[(c)] Evaluate all components for $L=6$ and the singlet for all three rings. Compare with projection onto $K$ alone.
\item[(d)] Find the energy gained by projection as $L\to\infty$, and decide whether the gain is size extensive.
\end{enumerate}

\subsection*{Solution (a): the general formula}

\paragraph{Why one group sum suffices.}
Let a finite group of order $g$ act through unitary operators $O_R$ that commute with $H$. For an irreducible representation $j$ of dimension $d_j$ and character $\chi_j$, define
\begin{equation}
P_j=\frac{d_j}{g}\sum_R\chi_j(R)^*\,O_R .
\end{equation}
For a compact continuous group, $g^{-1}\sum_R$ is replaced by the invariant integral normalised to 1. The orthogonality and completeness theorems for characters give $P_j^\dagger=P_j$, $P_iP_j=\delta_{ij}P_j$ and $\sum_jP_j=1$. The squared norm of the component $P_j\Phi$ is therefore
\begin{equation}
w_j=\langle\Phi|P_j|\Phi\rangle\ge0,\qquad \sum_j w_j=1 .
\end{equation}
Since $H$ commutes with each $O_R$, it commutes with $P_j$, and $P_jHP_j=HP_j^2=HP_j$. The projector in the bra is thus absorbed by the one in the ket. For $w_j>0$ the energy of the normalised component is
\begin{equation}\label{eq:Ej}
E_j=\frac{\langle\Phi|HP_j|\Phi\rangle}{\langle\Phi|P_j|\Phi\rangle}
=\frac{\sum_R\chi_j(R)^*\langle\Phi|HO_R|\Phi\rangle}{\sum_R\chi_j(R)^*\langle\Phi|O_R|\Phi\rangle}.
\end{equation}
For $w_j=0$ the component vanishes and $E_j$ is undefined.

\paragraph{Why some component lies at or below the mean field.}
Inserting $\sum_jP_j=1$ to the right of $H$ in $E_\Phi$ gives
\begin{equation}\label{eq:mean}
E_\Phi=\sum_j w_jE_j ,\qquad\text{hence}\qquad \min_j E_j\le E_\Phi ,
\end{equation}
where both the sum and the minimum run over the sectors with $w_j>0$. The inequality holds because $E_\Phi$ is an average with positive weights, and it is an equality if and only if all these $E_j$ coincide. If one component lies below $E_\Phi$, another lies above it. Equation~\eqref{eq:mean} does not identify the lowest sector, which has to be found from \eqref{eq:Ej}. By the variational principle, each $E_j$ is an upper bound on the lowest eigenvalue of $H$ in its own sector.

\subsection*{Solution (b): the kernels of the ring}

\paragraph{What fixes the determinant.}
With $\eta=(-1)^l$, the orbital $a_{k\sigma}$ has the amplitude $(u_k+\sigma\eta v_k)e^{ikl}/\sqrt L$ on site $l$. The site occupations are then $\langle n_{l\sigma}\rangle=\frac12+\sigma\eta m$. We define two moments,
\begin{equation}
m=\frac1L\sum_k y_k,\qquad b=\frac1L\sum_k y_k^2 ,
\end{equation}
which satisfy $0<b<m$ because $0<y_k<1$. The two spin directions are uncorrelated in $\Phi$, so
\begin{equation}
E_\Phi=2\sum_k\varepsilon_kx_k+UL\bigl(\tfrac14-m^2\bigr).
\end{equation}
With $x_k=\sqrt{1-y_k^2}$ one finds $\partial E_\Phi/\partial y_k=2(\Delta-Um)$. Every $y_k$ increases with $\Delta$, so $dE_\Phi/d\Delta$ has the sign of $\Delta-Um$. It vanishes at $\Delta=Um$, that is, when
\begin{equation}\label{eq:gap}
1=\frac UL\sum_k\frac1{\xi_k}.
\end{equation}
The right side decreases with $\Delta$, so a positive root is unique and is the minimum. Using $\varepsilon_kx_k=-\xi_k+\Delta^2/\xi_k$ at this root gives
\begin{equation}\label{eq:EPhi}
E_\Phi=-2\sum_k\xi_k+\frac{UL}{4}+\frac{L\Delta^2}{U}.
\end{equation}

\paragraph{Where two of the three Euler angles go.}
The electron number is even, so a spin rotation by $2\pi$ is the identity and $S$ is an integer. A rotation is $e^{-i\alpha S_z}e^{-i\beta S_y}e^{-i\gamma S_z}$, with the measure $\sin\beta\,d\alpha\,d\beta\,d\gamma/8\pi^2$ and the character $\sum_\mu e^{-i\mu(\alpha+\gamma)}d^S_{\mu\mu}(\beta)$, where $d^S$ is Wigner's rotation matrix. Because $S_z\Phi=0$ and $H$ commutes with $S_z$, neither matrix element in \eqref{eq:Ej} depends on $\alpha$ or $\gamma$. Integration over these angles selects $\mu=0$ and leaves $d^S_{00}(\beta)=p_S(\cos\beta)$, the Legendre polynomial of degree $S$.

Put $O_\beta=e^{-i\beta S_y}$ and $z=\sin^2(\beta/2)$, so that $\cos\beta=1-2z$ and $\frac12\sin\beta\,d\beta=dz$. Define the overlap kernel $N$ and the energy kernel $h$ by
\begin{equation}
N(z)=\langle\Phi|O_\beta|\Phi\rangle,\qquad N(z)\,h(z)=\langle\Phi|HO_\beta|\Phi\rangle .
\end{equation}
The weights and energies become
\begin{equation}\label{eq:spin}
w_S=(2S+1)\int_0^1p_S(1-2z)\,N\,dz,\qquad
E_S=\frac{\int_0^1p_S(1-2z)\,Nh\,dz}{\int_0^1p_S(1-2z)\,N\,dz}.
\end{equation}
The orthogonality relation $\int_0^1p_S(1-2z)\,p_{S'}(1-2z)\,dz=\delta_{SS'}/(2S+1)$ inverts these formulas:
\begin{equation}\label{eq:inv}
N=\sum_Sw_S\,p_S(1-2z),\qquad Nh=\sum_Sw_SE_S\,p_S(1-2z).
\end{equation}

\paragraph{Why the overlap is a product.}
The overlap of two determinants is the determinant of their orbital overlaps. A spin rotation does not mix different pairs $(k,k+\pi)$, so the overlap matrix splits into $2\times2$ blocks $M_k$. The spatial parts of $a_{k\uparrow}$ and $a_{k\downarrow}$ have the overlap $x_k$. With $\mathsf c=\cos(\beta/2)$ and $\mathsf s=\sin(\beta/2)$, the spinor rotation $r$ and the blocks are
\begin{equation}
r=\begin{pmatrix}\mathsf c&-\mathsf s\\ \mathsf s&\mathsf c\end{pmatrix},\qquad
M_k=\begin{pmatrix}\mathsf c&-\mathsf s\,x_k\\ \mathsf s\,x_k&\mathsf c\end{pmatrix}.
\end{equation}
It follows that
\begin{equation}\label{eq:N}
N(z)=\prod_kD_k,\qquad D_k=\det M_k=1-z\,y_k^2 .
\end{equation}
This polynomial has degree $L/2$, so the spins present obey $S\le L/2$. Its slope at $z=0$ is $-Lb$. Comparison with \eqref{eq:inv}, where $p_S(1-2z)=1-S(S+1)z+\dots$, gives
\begin{equation}
\langle\Phi|\mathbf S^2|\Phi\rangle=\sum_Sw_S\,S(S+1)=Lb .
\end{equation}

\paragraph{How the Hamiltonian is taken between two different determinants.}
Every $D_k$ is positive on $0\le z\le1$, so the two determinants have a nonzero overlap and L\"owdin's rules apply. A one-body operator contributes the trace of its matrix between the two sets of orbitals, multiplied by the inverse overlap matrix. Since $\varepsilon_{k+\pi}=-\varepsilon_k$, the hopping term contributes to $h$, for each $k$,
\begin{equation}
\operatorname{tr}\left[M_k^{-1}\,\varepsilon_k\begin{pmatrix}\mathsf c\,x_k&-\mathsf s\\ \mathsf s&\mathsf c\,x_k\end{pmatrix}\right]=\frac{2\varepsilon_kx_k}{D_k}.
\end{equation}
The interaction requires the transition density on one site, $\rho_{\sigma\sigma'}=\langle\Phi|c^\dagger_{l\sigma'}c_{l\sigma}O_\beta|\Phi\rangle/N$. With $W_k=\operatorname{diag}(u_k+\eta v_k,\,u_k-\eta v_k)$, matrix multiplication gives
\begin{equation}
\rho=\frac1L\sum_k r\,W_kM_k^{-1}W_k
=\begin{pmatrix}\frac12+\eta\,\mathsf c^2A&\mathsf c\,\mathsf s\,(\eta A-B)\\ \mathsf c\,\mathsf s\,(\eta A+B)&\frac12-\eta\,\mathsf c^2A\end{pmatrix},
\end{equation}
where
\begin{equation}
A(z)=\frac1L\sum_k\frac{y_k}{D_k},\qquad B(z)=\frac1L\sum_k\frac{y_k^2}{D_k}.
\end{equation}
The two-body rule turns $n_{l\uparrow}n_{l\downarrow}$ into a direct term minus an exchange term, $\rho_{\uparrow\uparrow}\rho_{\downarrow\downarrow}-\rho_{\uparrow\downarrow}\rho_{\downarrow\uparrow}=\det\rho$. The exchange term is absent at $\beta=0$ and is generated by the rotation. The determinant does not depend on $\eta$, and so
\begin{equation}\label{eq:h}
h(z)=\sum_k\frac{2\varepsilon_kx_k}{D_k}+UL\Bigl[\tfrac14-(1-z)A^2+z(1-z)B^2\Bigr].
\end{equation}
At $z=0$, where $A=m$, this reduces to $E_\Phi$. The terms in the bracket that contain $1/D_k^2$ combine to $-(1-z)y_k^2/(L^2D_k)$. Hence $Nh$ is a polynomial, and each of its terms retains all but at most two of the factors $D_k$.

\paragraph{Why the spin fixes the momentum.}
Let $T$ shift each electron by one site, $Tc^\dagger_{l\sigma}T^{-1}=c^\dagger_{l+1,\sigma}$, and let a state of momentum $K$ have the eigenvalue $e^{-iK}$. Then
\begin{equation}
Ta^\dagger_{k\sigma}T^{-1}=e^{-ik}\bigl(u_kc^\dagger_{k\sigma}-\sigma v_kc^\dagger_{k+\pi,\sigma}\bigr).
\end{equation}
The phases multiply to 1 because the set of $k$ is symmetric about zero. Thus $T$ reverses the sign of every $v_k$ in $\Phi$. The rotation $O_\pi$ sends $\uparrow$ to $\downarrow$ and $\downarrow$ to $-\uparrow$. In each pair $a^\dagger_{k\uparrow}a^\dagger_{k\downarrow}$ this minus sign cancels the one from restoring the operator order, and again $v_k$ changes sign. Therefore $T\Phi=O_\pi\Phi$. Translations commute with spin rotations, and $O_\pi$ multiplies a state of spin $S$ and $S_z=0$ by $(-1)^S$, so
\begin{equation}\label{eq:T}
TP_S\Phi=(-1)^SP_S\Phi .
\end{equation}
Components of even $S$ have $K=0$, and those of odd $S$ have $K=\pi$. All other pairs $(S,K)$ have zero weight. Equation~\eqref{eq:spin} is therefore already the result of the joint projection onto $S$ and $K$.

\paragraph{What the momentum projector does alone.}
Since $T^2\Phi=\Phi$, the sum over the $L$ translations acts on $\Phi$ as $(1\pm T)/2$, with the upper sign for $K=0$ and the lower for $K=\pi$. The matrix elements of $T$ are the kernels at $z=1$, where $D_k=x_k^2$. Equations \eqref{eq:N}, \eqref{eq:h} and \eqref{eq:EPhi} give
\begin{equation}
N_1\equiv N(1)=\prod_kx_k^2,\qquad
h(1)=-2\sum_k\xi_k+\frac{UL}{4}=E_\Phi-\frac{L\Delta^2}{U}.
\end{equation}
The weights are $w_\pm=(1\pm N_1)/2$, and the energies are $E_\pm=[E_\Phi\pm N_1h(1)]/(1\pm N_1)$. Projection onto $K=0$ thus gains
\begin{equation}\label{eq:GK}
G_K=E_\Phi-E_+=\frac{N_1}{1+N_1}\,\frac{L\Delta^2}{U}.
\end{equation}

\subsection*{Solution (c): numbers}

\paragraph{The six-site ring by hand.}
The wave numbers are $k=0$ and $\pm\pi/3$, with $\varepsilon_k=-2t$ and $-t$. Equation~\eqref{eq:gap} has the root $\Delta=1.5155$ eV, which gives $y_0^2=0.3648$, $y_{\pm\pi/3}^2=0.6967$ and $E_\Phi=-2.8363$ eV. The kernels are
\begin{equation}
N=1-1.7581\,z+0.9936\,z^2-0.1770\,z^3,
\end{equation}
\begin{equation}
Nh=\bigl(-2.8363+3.6020\,z-1.1328\,z^2\bigr)\ \mathrm{eV}.
\end{equation}
The cubic term of $Nh$ is absent for the following reason. The multiplet with $S=L/2$ contains the state with one up electron on each site. In that state hopping is blocked and no site is doubly occupied, so $H$ annihilates the whole multiplet. Hence $E_3=0$, and the expansion \eqref{eq:inv} of $Nh$ ends at degree 2.

For the singlet, $p_0=1$ and each power $z^n$ integrates to $1/(n+1)$. This gives $w_0=0.4079$ and $w_0E_0=-1.4129$ eV. The other rows follow from \eqref{eq:spin} in the same way.

\begin{center}
\begin{tabular}{ccccc}
\hline
$S$ & $K$ & $w_S$ & $E_S$ (eV) & $w_SE_S$ (eV)\\
\hline
0 & $0$ & $0.4079$ & $-3.4641$ & $-1.4129$\\
1 & $\pi$ & $0.4619$ & $-2.6727$ & $-1.2346$\\
2 & $0$ & $0.1213$ & $-1.5559$ & $-0.1888$\\
3 & $\pi$ & $0.0089$ & $0$ & $0$\\
\hline
\end{tabular}
\end{center}

The weights add up to 1, and the last column adds up to $-2.8363$ eV, which is $E_\Phi$, as \eqref{eq:mean} requires. The singlet lies below $E_\Phi$, and the other three components lie above it.

\paragraph{The three rings compared.}
Define the singlet gain as $G=E_\Phi-E_0$, where $E_0$ is the energy of the component with $S=0$ and $K=0$. Equations \eqref{eq:gap}, \eqref{eq:spin}, \eqref{eq:N}, \eqref{eq:h} and \eqref{eq:GK} give the following values for the model.

\begin{center}
\begin{tabular}{lccc}
\hline
 & $L=6$ & $L=10$ & $L=14$\\
\hline
$\Delta$ (eV) & $1.5155$ & $1.5369$ & $1.5379$\\
$\langle\mathbf S^2\rangle$ & $1.758$ & $3.042$ & $4.267$\\
$w_0$ & $0.4079$ & $0.2663$ & $0.2009$\\
$E_\Phi$ (eV) & $-2.8363$ & $-4.6920$ & $-6.5675$\\
$E_0$ (eV) & $-3.4641$ & $-5.3221$ & $-7.2176$\\
$G$ (eV) & $0.6277$ & $0.6302$ & $0.6501$\\
$G/L$ (meV) & $104.6$ & $63.0$ & $46.4$\\
$G_K$ (meV) & $190.2$ & $19.8$ & $1.6$\\
\hline
\end{tabular}
\end{center}

From $L=6$ to $L=14$ the magnitude of $E_\Phi$ more than doubles, while $G$ changes by less than a quarter. The gain per site falls from each ring to the next. In all three rings $G_K$ is smaller than $G$: by \eqref{eq:T}, the state with $K=0$ still contains every even spin, and $E_+$ is the weighted mean of their energies.

\subsection*{Solution (d): long rings}

\paragraph{The determinant has a limit.}
At fixed $t$ and $U$, the sum $L^{-1}\sum_k$ tends to $(2\pi)^{-1}\int_{-\pi/2}^{\pi/2}dk$. The parameters of the infinite ring obey
\begin{equation}\label{eq:inf}
1=\frac U{2\pi}\int_{-\pi/2}^{\pi/2}\frac{dk}{\sqrt{4t^2\cos^2k+\Delta^2}},\qquad
m=\frac\Delta U,\qquad b=\frac{\Delta}{2\sqrt{4t^2+\Delta^2}}.
\end{equation}
The integral diverges as $\Delta\to0$ and decreases to zero as $\Delta\to\infty$, so there is one positive root. For the assumed parameters, $\Delta=1.5379$ eV, $m=0.3845$ and $b=0.3048$.

\paragraph{The gain from translations vanishes.}
Each of the $L/2$ factors of $N_1$ is at most $4t^2/(4t^2+\Delta^2)$. Equation~\eqref{eq:GK} then yields
\begin{equation}
G_K\le\frac{L\Delta^2}{U}\left(\frac{4t^2}{4t^2+\Delta^2}\right)^{L/2},
\end{equation}
so the total gain from momentum projection alone goes to zero exponentially with $L$.

\paragraph{The gain from rotations stays finite.}
Spin rotations include arbitrarily small angles, for which the overlap stays near 1. The bound $D_k\le e^{-zy_k^2}$ gives $N(z)\le e^{-Lbz}$, which confines the integrals to $z$ of order $1/(Lb)$. The quantity needed is therefore the slope of $h$ at $z=0$.

Write $m_3=L^{-1}\sum_ky_k^3$, which equals $A'(0)$. With $\varepsilon_kx_ky_k^2=-\Delta(y_k-y_k^3)$ and $\Delta=Um$, differentiation of \eqref{eq:h} gives
\begin{equation}
\frac{h'(0)}{L}=-2Um(m-m_3)+U\bigl(m^2-2mm_3+b^2\bigr)=-U\bigl(m^2-b^2\bigr).
\end{equation}
The slope is negative because $b<m$. Now put $z=\zeta/(Lb)$. At fixed $\zeta$, $\ln N=-\zeta+O(1/L)$. For $z\le\frac12$ every $D_k$ is at least $\frac12$, so $h''/L$ is bounded independently of $L$, and
\begin{equation}\label{eq:lin}
h=E_\Phi-\frac{U(m^2-b^2)}{b}\,\zeta+O(\zeta^2/L).
\end{equation}
For $z>\frac12$, each term of $Nh$ keeps all but at most two factors $D_k$. That part of the integral is therefore bounded by a constant times $Le^{-Lb/2}$ and drops out of the limit. Since $\int_0^\infty e^{-\zeta}d\zeta=\int_0^\infty\zeta e^{-\zeta}d\zeta=1$, equation~\eqref{eq:spin} gives
\begin{equation}\label{eq:Ginf}
Lb\,w_0\to1,\qquad G\to G_\infty=\frac{U(m^2-b^2)}{b}.
\end{equation}
The factor $L$ in the slope of $h$ has cancelled against the width $1/(Lb)$ of the overlap. With the values from \eqref{eq:inf}, $G_\infty=0.721$ eV. The full integrals for a ring of $50$ sites give $G=0.703$ eV.

\paragraph{What happens to the other spins.}
Let an overbar denote the average over $z$ with the weight $N(z)$. Then \eqref{eq:spin} can be written as $E_S-E_0=(\overline{hp_S}-\overline h\,\overline{p_S})/\overline{p_S}$. To leading order, $p_S=1-S(S+1)\zeta/(Lb)$, the kernel $h$ is given by \eqref{eq:lin}, and $\zeta$ has unit variance. At fixed $S$ and large $L$, therefore,
\begin{equation}
E_S-E_0\simeq G_\infty\,\frac{S(S+1)}{Lb}.
\end{equation}
Every fixed spin ends up the same distance $G_\infty$ below $E_\Phi$. The components above $E_\Phi$, which \eqref{eq:mean} demands, move to larger $S$ as the ring grows.

\paragraph{Why the gain is not size extensive.}
A size-extensive gain grows in proportion to $L$ and adds for uncoupled copies of a system. By \eqref{eq:Ginf} the total gain is intensive and $G/L\to0$. The projected energy per site thus tends to the mean-field energy per site.

The failure of additivity can be seen with two uncoupled six-site rings in the state $\Phi\otimes\Phi$. A common spin rotation has the overlap kernel $N^2$ and the energy kernel $2h$. Projection onto total spin zero gives, by \eqref{eq:inv} and the orthogonality of the Legendre polynomials,
\begin{equation}
E_{\mathrm{pair}}=\frac{\int_0^12hN^2\,dz}{\int_0^1N^2\,dz}
=\frac{\sum_S2E_S\,w_S^2/(2S+1)}{\sum_Sw_S^2/(2S+1)}.
\end{equation}
The total singlet contains the terms in which both rings have the same spin $S>0$, coupled to zero. For the six-site ring these terms have $E_S>E_0$, so $E_{\mathrm{pair}}>2E_0$. Projecting the pair as a whole gains $2E_\Phi-E_{\mathrm{pair}}=0.740$ eV, whereas projecting each ring separately gains $2G=1.255$ eV.